# Prange–Nee roughness scattering and mobility at a displaced hard wall, part 2

An electron in a transistor channel is pressed against a rough semiconductor–oxide interface, modelled as a hard wall at height $\Delta(\mathbf r)$. Here $\mathbf r=(x,y)$ lies along the interface and $z$ is the distance into the semiconductor. The roughness-limited mobility is sought. The in-plane mass is $m$, the mass across the channel is $m_z$, and the in-plane energy is $\varepsilon_k=\hbar^2k^2/2m$.

To first order in $\Delta$, with the potential energy $V(z)$ fixed in space, scattering within one subband from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$ has the matrix element

$$
M=eF\Delta_{\mathbf q}/A,\qquad \Delta_{\mathbf q}=\int\Delta(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^2r ,
$$

where $A$ is the interface area and $eF$ the mean force towards the wall, also written $W$. In a uniform field, elements between subbands have the same magnitude. The derivation dropped the squared-slope term $|\nabla\Delta|^2\partial_s^2\chi$ from $\nabla^2\psi$, where $s=z-\Delta(\mathbf r)$ and $\psi(\mathbf r,z)=\chi(\mathbf r,s)$.

For $N_{\rm dep}$ depletion charges and $N_s$ electrons per area, with semiconductor permittivity $\epsilon$,

$$
F=\frac{e}{\epsilon}\left(N_{\rm dep}+\frac{N_s}{2}\right).
$$

The roughness has rms height $\sigma$, correlation length $\Lambda$ and $\langle|\Delta_{\mathbf q}|^2\rangle=A\,S(q)$. For the Gaussian correlation $\sigma^2e^{-r^2/\Lambda^2}$,

$$
S(q)=\pi\sigma^2\Lambda^2e^{-q^2\Lambda^2/4},
$$

and for the exponential correlation $\sigma^2e^{-\sqrt2\,r/\Lambda}$,

$$
S(q)=\frac{2\pi\sigma^2b}{(b^2+q^2)^{3/2}}=\frac{\pi\sigma^2\Lambda^2}{(1+q^2\Lambda^2/2)^{3/2}},\qquad b=\sqrt2/\Lambda .
$$

At small $q$ the factor multiplying $S(0)$ is $1-q^2\Lambda^2/4$ for the Gaussian and $1-3q^2\Lambda^2/4$ for the exponential.

Part (c) tested the matrix element on a wall $\Delta=\alpha\cos(Gx)$ in a uniform field. Two flat-wall states of equal energy whose wave numbers differ by $G$ should split by $eF\alpha$ to first order. The test used units with $\hbar^2/2m_z=1$ and $V=z$, with $m_z/m=0.8$ and $\alpha=0.01$. It compared the computed splitting with this value for a pair in the lowest subband and for a pair in two subbands.

### (e) The momentum relaxation rate

**Question.** Find the relaxation rate in the Born approximation for one subband and the Gaussian spectrum.

**Solution.** In a weak driving field the disturbance of the distribution is proportional to the component of $\mathbf k$ along that field. An elastic collision through angle $\theta$ retains on average the fraction $\cos\theta$ of it, so each collision counts with weight $1-\cos\theta$:

$$
\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M|^2\rangle(1-\cos\theta)\,\delta(\varepsilon_{k'}-\varepsilon_k),\qquad
\langle|M|^2\rangle=\frac{(eF)^2S(q)}{A}.
$$

Spin and valley are conserved, so they bring no extra factor. Replace the sum by $A\int k'dk'd\theta/(2\pi)^2$ and use $k'dk'=m\,d\varepsilon_{k'}/\hbar^2$:

$$
\frac1\tau=\frac{me^2F^2}{2\pi\hbar^3}\int_0^{2\pi}S(q)(1-\cos\theta)d\theta .
$$

Since $k'=k$, we have $q^2=2k^2(1-\cos\theta)$. With $a=k^2\Lambda^2/2$ the Gaussian factor is $e^{-a(1-\cos\theta)}$. The modified Bessel functions satisfy $\int_0^{2\pi}e^{a\cos\theta}d\theta=2\pi I_0(a)$, and differentiating with respect to $a$ brings down $\cos\theta$ and gives $2\pi I_1(a)$. Hence

$$
\frac1\tau=\frac{\pi me^2F^2\sigma^2\Lambda^2}{\hbar^3}\,e^{-a}\left[I_0(a)-I_1(a)\right].
$$

A direct sum over the states of a square box tests the prefactor and the angular integral. With $\hbar=m=eF=\sigma=1$, $\Lambda=1.5$, $k=0.5$, box side 600 and the delta function broadened to a Gaussian of width 0.01, the summed rate is 1.00024 times the formula.

### (f) The mobility for short correlation

**Question.** Find the mobility when $k\Lambda\ll1$, and its first correction for a nondegenerate electron gas at temperature $T$.

**Solution.** As $a\to0$, $I_0\to1$ and $I_1\to0$. The rate no longer depends on energy, and $\mu=e\tau/m$ gives

$$
\mu=\frac{\hbar^3}{\pi m^2eF^2\sigma^2\Lambda^2}.
$$

The inverse-square field dependence comes from the matrix element, the work $eF\Delta$ of moving the wall. One power of $m$ comes from the density of final states and the other from the acceleration. The mass $m_z$ has dropped out, because a uniform subband energy shift $eF\Delta$ does not contain it.

For finite $\Lambda$, $\tau$ must be averaged. In two dimensions the density of states is constant, the squared velocity along the field averages to $\varepsilon/m$, and the current weights states by the energy derivative of the Boltzmann factor. With $x=\varepsilon/k_BT$,

$$
\mu=\frac em\int_0^\infty x\,\tau(x)e^{-x}dx .
$$

For small $a$, $e^{-a}(I_0-I_1)\simeq(1-a)(1-a/2)\simeq1-3a/2$, so $\tau$ grows by the factor $1+3a/2$. Since $a=x\,mk_BT\Lambda^2/\hbar^2$ and $\int_0^\infty x^2e^{-x}dx=2$, the mobility is multiplied by

$$
1+\frac{3mk_BT\Lambda^2}{\hbar^2}.
$$

The exponential spectrum falls three times faster at first, so its correction term is three times larger. Within this fixed-potential, unscreened model, $F^{-2}$ factors out of $\tau(k)$ even at finite $\Lambda$. The inverse-square law then survives if the distribution over $k$ is held fixed. Short correlation adds that the prefactor is independent of that distribution.

### (g) A silicon carbide channel, and what the model omits

**Question.** Evaluate the mobility for a 4H-SiC channel under SiO$_2$ at 300 K with $F=1$ MV/cm, $N_s=10^{11}$ cm$^{-2}$, $\sigma=0.2$ nm and $\Lambda=1$ nm. How far can the number be trusted?

**Solution.** The interface is taken to be the (0001) face; on other faces the masses and the valley count differ. Rough typical masses are $m_z=0.33\,m_e$ and 0.31 and $0.58\,m_e$ in the plane, replaced here by $m=\sqrt{0.31\times0.58}\,m_e=0.424\,m_e=3.86\times10^{-31}$ kg. The wall force is $eF=0.1$ eV/nm, so a step of height $\sigma$ shifts the subband by 20 meV. In SI units $eF\sigma\Lambda=3.20\times10^{-30}$ J m, and

$$
\tau=\frac{1.173\times10^{-102}}{\pi(3.86\times10^{-31})(3.20\times10^{-30})^2}\ {\rm s}\simeq94\ {\rm fs},
$$

$$
\mu=\frac{e\tau}{m}\simeq0.039\ {\rm m^2/Vs}=390\ {\rm cm^2/Vs}.
$$

At 0.5 MV/cm, with the roughness unchanged, the result is four times larger, 1560 cm$^2$/Vs.

**Finite correlation length.** The thermal wave number $k_T=\sqrt{2mk_BT}/\hbar$ gives $k_T\Lambda=0.54$, which is not very small. The first correction is $1+\tfrac32(0.54)^2\simeq1.4$. The full average gives 618 cm$^2$/Vs for the Gaussian and 952 cm$^2$/Vs for the exponential spectrum. The short-correlation value is thus low by a factor of 1.6 or 2.4, depending on the spectrum.

**Moving dielectric boundary.** The oxide has a lower permittivity, $\epsilon_{ox}=3.9$ against $\epsilon_s=10$ (relative values), so displacing the interface also changes the potential. With a distant gate and uniform surface field, the unperturbed potential energy is $eFz$ in the semiconductor and $eF(\epsilon_s/\epsilon_{ox})z$ in the oxide. For one Fourier component, add $ce^{-qz}$ and $de^{qz}$ respectively. Continuity of the normal displacement gives $d=-(\epsilon_s/\epsilon_{ox})c$. Continuity of the potential at the displaced interface gives

$$
eF\Delta_{\mathbf q}+c=eF\frac{\epsilon_s}{\epsilon_{ox}}\Delta_{\mathbf q}+d
\quad\Rightarrow\quad
c=eF\Delta_{\mathbf q}\,\frac{\epsilon_s-\epsilon_{ox}}{\epsilon_s+\epsilon_{ox}} .
$$

The matrix element is therefore multiplied by $1+0.44\langle e^{-qz}\rangle$, which lowers the Gaussian result from 618 to 516 cm$^2$/Vs.

**Screening.** A thin nondegenerate sheet responds to a slowly varying potential energy $U$ by a density change $-N_sU/k_BT$. This produces the potential energy $-(q_s/q)U$, with $q_s=e^2N_s/(2\bar\epsilon k_BT)$ and $\bar\epsilon$ the mean permittivity of the two media. The external potential is thus divided by $1+q_s/q$. This form is used here at all $q$. It overstates the screening, because the response falls off where $q$ is comparable with $k_T$ and because the electron layer is not thin compared with $1/q$. Here $q_s=0.050$ nm$^{-1}$, and screening alone raises 618 to 680 cm$^2$/Vs. Screening and the dielectric term together give 568 cm$^2$/Vs. Including the fall of the response with $q$ and the thickness of the layer lowers 680 to about 635 and 568 to about 530 cm$^2$/Vs. At fixed $N_s$ the field exponent between 0.5 and 1 MV/cm is then $-2.06$: a stronger field draws the electron nearer the wall and enlarges $\langle e^{-qz}\rangle$. A gate sweep while $N_s$ is small compared with $N_{\rm dep}$ is a different matter. With $N_{\rm dep}$ held fixed, raising $N_s$ from $10^{11}$ to $10^{12}$ cm$^{-2}$ raises $F$ by only 8%, while $q_s$ grows tenfold. With the thin-sheet screening the mobility then rises from 568 to about 955 cm$^2$/Vs; with the fall of the response and the layer thickness included it changes little, from about 530 to 556 cm$^2$/Vs. In neither case is the slope $-2$.

**Smaller and less certain terms.** Within the single conduction band used here, the next subband lies 0.18 eV higher, and including upper subbands lowers the short-limit mobility by 0.4%. 4H-SiC has a second conduction band not far above the first. Its subbands may lie closer than 0.18 eV, and they are left out of this estimate. Averaging the anisotropic mass over three equivalent valleys raises it by 5%. The static image force is 16% of $eF$; its response to roughness is not included. The rms slope of the Gaussian wall is $2\sigma/\Lambda=0.4$, so the neglected squared-slope term is about $0.16\,m_z/m\simeq0.12$ of the kinetic energy across the channel. That energy is one third of the 0.245 eV ground level, which makes the term about 10 meV, half of the 20 meV kept at first order. For an electron at the bottom of the lowest subband the other second-order terms have the opposite sign, and for long-wave roughness they outweigh it. For a single wave of the same rms height with $q=2$ nm$^{-1}$ the net second-order shift is about 5 meV, and the level splitting of part (c) departs from its first-order value by about 3%, growing to about 9% at 3 nm$^{-1}$. The first-order result is therefore only approximate for a wall this rough. The exponential correlation has a cusp at $r=0$ and no finite rms slope, so it needs a short-distance cutoff. The broadening $\hbar/\tau$ is $0.27\,k_BT$, which makes the Born result least secure for slow electrons.

**The real device.** The chosen field at this small $N_s$ needs a depletion charge of about $5.5\times10^{12}$ cm$^{-2}$, and so about $10^{18}$ acceptors per cm$^3$, a heavily doped body. The field is about one third of a rough breakdown value. Real SiC interfaces break the assumption of a clean wall, because they hold trapped charge. For $5\times10^{11}$ uncorrelated charges per cm$^2$ at the interface, each with the unscreened Coulomb element $e^2\langle e^{-qz}\rangle/(2\bar\epsilon qA)$, the calculation gives 520 cm$^2$/Vs by itself. Screening, included in the roughness value of 568 but not here, would raise this number and the combined estimate below. For these unscreened charges $\hbar/\tau$ is about 0.7 of the energy of an electron at $k_BT$, and it exceeds the energy of electrons below about $0.86\,k_BT$. The Born approximation is therefore poor here, and 520 is only a rough guide. Adding inverse mobilities, a rough rule when lifetimes depend differently on energy, moves the estimate from 568 to

$$
\left(\frac1{568}+\frac1{520}\right)^{-1}\simeq270\ {\rm cm^2/Vs}.
$$

Adding the two scattering rates at each energy before averaging gives about 246 cm$^2$/Vs, so the rule is some 10% too high here. Phonons would lower the estimate further, and so would the ionized acceptors of the heavily doped body, which are left out here. At $10^{18}$ cm$^{-3}$, a layer 5 nm thick beside the wall already holds $5\times10^{11}$ acceptors per cm$^2$, as many charges as were assumed at the interface. Measured channel mobilities in ordinary 4H-SiC transistors are roughly tens of cm$^2$/Vs, well below this estimate. The value of 568 cm$^2$/Vs is a roughness-limited mobility for assumed $\sigma$ and $\Lambda$, and it does not predict the total mobility. The numerical output lists the remaining inputs and estimates.

## Computed results

```
Test splitting / first order, same subband: 0.99999
Test splitting / first order, two subbands: 0.99994
Box-sum rate / formula: 1.00024
Field exponent of mobility, short limit: -2.00000
Temperature: 300 K
Mean field F: 1 MV/cm
Electron sheet density: 1e+11 cm^-2
Roughness height: 0.2 nm
Correlation length: 1 nm
Masses z, a, b: 0.33, 0.31, 0.58 m_e
In-plane mass m: 0.424 m_e
Relative permittivities SiC, SiO2: 10.0, 3.9
Ground level above well bottom: 0.2453 eV
First subband gap: 0.1836 eV
Mean distance from wall: 1.635 nm
Wall force W from moved wall: 0.10000 eV/nm
W times roughness height: 20 meV
Momentum lifetime, short limit: 94.13 fs
MOBILITY, short limit: 390.4 cm2/Vs
Same at 0.5 MV/cm: 1562 cm2/Vs
Thermal wavenumber times corr. length: 0.5364
Mobility, finite length, Gaussian: 617.8 cm2/Vs
Mobility, finite length, exponential: 952.2 cm2/Vs
Screening wavenumber: 0.05036 nm^-1
Gaussian + zero-thickness screening: 680.3 cm2/Vs
Dielectric contrast factor: 0.4388
Gaussian + moving dielectric boundary: 515.8 cm2/Vs
Gaussian + screening + dielectric: 567.8 cm2/Vs
Its field exponent, 0.5 to 1 MV/cm: -2.062
Image force / eF: 0.1615
Mobility ratio with upper subbands: 0.99624
Mobility ratio with anisotropic mass: 1.049
Intervalley spectrum / S(0), Gauss, exp: 1.4e-15, 0.0017
Barrier: 2.7 eV; oxide mass: 0.4 m_e
Probability inside oxide: 0.004307
Band bending: 2.8 V
Required acceptor density: 9.691e+17 cm^-3
Mean distance / depletion width: 0.02894
Sheet density / thermal state density: 0.007279
Rms wall slope, Gaussian: 0.4
Splitting / first order at example height: 0.999
Level broadening hbar/tau / kT: 0.2705
Field / rough breakdown field: 0.3333
Oxide field: 2.564 MV/cm
Band gap: 3.2 eV; interband tunnel exponent: 224.6
Interface charge density: 5e+11 cm^-2
Interface-charge mobility, unscreened: 520.1 cm2/Vs
Phonon inputs: 15 eV, 3.2 g/cm3, 13 km/s
Acoustic-phonon mobility: 715.5 cm2/Vs
```
